# Pair statistics of nuclear-spin decoherence: SiC divacancies against diamond NV centres: a program that tests the result

```python
"""Hahn-echo decay of an electron spin (m = 0, +1) by pairs of nuclear spins.
Result under test: a pair channel with transverse element v and splittings e0, e1
(for m = 0, 1) lowers the echo by
  x = [v (e1-e0)/2]^2 [sin(2 pi h0 tau)/h0]^2 [sin(2 pi h1 tau)/h1]^2,
  h_m^2 = v^2 + e_m^2/4,
and the pair statistics of natural SiC give a longer echo time than diamond.
Units: kHz (energy/h), ms, nm, tesla; g = gyromagnetic ratio/2pi in MHz/T.
tau is half the echo time. Lattice data, abundances and g are rough inputs."""
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree

G_C, G_SI = 10.708, -8.465
G_E = -const.physical_constants['electron gyromag. ratio'][0] / (2e6 * np.pi)
UNIT = const.mu_0 / (4 * np.pi) * const.h * 1e12 * 1e27 * 1e-3  # kHz nm^3 per g^2
A_DIA, A_SIC = 0.3567, 0.436
P_C, P_SI = 0.011, 0.047
FIELD = 0.2
RADIUS, CUTOFF, N_CONF = 5.0, 0.8, 160
TIMES = np.linspace(0.1, 2.8, 28)
CLOSE = 0.305

# species: (g, occupation on sublattice A, occupation on sublattice B)
DIAMOND = (A_DIA, [(G_C, P_C, P_C)])
SIC = (A_SIC, [(G_SI, P_SI, 0.0), (G_C, 0.0, P_C)])
FUSED = (A_SIC, [(G_C, P_SI, P_C)])
SEPARATE = (A_SIC, [(G_C, P_SI, 0.0), (G_C, 0.0, P_C)])
SCRAMBLED = (A_SIC, [(G_SI, P_SI / 2, P_SI / 2), (G_C, P_C / 2, P_C / 2)])


def build(a, radius=RADIUS, with_defect=False):
    """Sites around a vacancy on sublattice A; z along [111]."""
    n = int(np.ceil(radius / a)) + 1
    k = np.arange(-n, n + 1)
    cells = np.array(np.meshgrid(k, k, k, indexing='ij')).reshape(3, -1).T
    basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    fcc = (cells[:, None, :] + basis).reshape(-1, 3) * a
    pos = np.vstack([fcc, fcc + a / 4])
    sub = np.repeat([0, 1], len(fcc))
    frame = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
    frame /= np.linalg.norm(frame, axis=1)[:, None]
    pos = pos @ frame.T
    dist = np.linalg.norm(pos, axis=1)
    keep = dist <= radius
    if not with_defect:
        partner = np.array([0, 0, a * np.sqrt(3) / 4])
        keep &= (dist > 1e-6) & (np.linalg.norm(pos - partner, axis=1) > 1e-6)
    return pos[keep], sub[keep]


LATTICE = {a: build(a) for a in (A_DIA, A_SIC)}


def hyperfine(pos, g):
    r2 = np.sum(pos**2, axis=1)
    return UNIT * G_E * g * (1 - 3 * pos[:, 2]**2 / r2) / r2**1.5


def depth(v, e0, e1, tau):
    """Echo loss x of one channel; rows are pairs, columns are times."""
    tau = np.atleast_1d(tau)
    h0 = np.maximum(np.hypot(v, e0 / 2), 1e-9)[:, None]
    h1 = np.maximum(np.hypot(v, e1 / 2), 1e-9)[:, None]
    s = np.sin(2 * np.pi * h0 * tau) * np.sin(2 * np.pi * h1 * tau)
    return ((v * (e1 - e0) / 2)[:, None] / (h0 * h1) * s)**2


def couplings(vec, g1, g2):
    """Distance, flip-flop element and double-flip element."""
    r = np.linalg.norm(vec, axis=1)
    c2 = (vec[:, 2] / r)**2
    d = UNIT * g1 * g2 / r**3
    return r, -d * (1 - 3 * c2) / 4, -0.75 * d * (1 - c2)


def like_pairs(pos, g, cutoff):
    i, j = cKDTree(pos).query_pairs(cutoff, output_type='ndarray').T
    r, v, _ = couplings(pos[j] - pos[i], g, g)
    shift = hyperfine(pos, g)
    return i, j, r, v, shift[i] - shift[j]


def sample(host, seed, radius=RADIUS, core=0.0):
    """Random isotope placement: one position array per species."""
    a, species = host
    pos, sub = LATTICE[a]
    u = np.random.default_rng(seed).random(len(pos))
    low = np.zeros(len(pos))
    out = []
    for g, p_a, p_b in species:
        high = low + np.where(sub == 0, p_a, p_b)
        chosen = pos[(u >= low) & (u < high)]
        dist = np.linalg.norm(chosen, axis=1)
        out.append((g, chosen[(dist <= radius) & (dist >= core)]))
        low = high
    return out


def like_curves(host, cutoff=CUTOFF, radius=RADIUS, core=0.0, closest=0.0):
    curves = np.ones((N_CONF, len(TIMES)))
    for c in range(N_CONF):
        for g, pos in sample(host, c, radius, core):
            _, _, r, v, delta = like_pairs(pos, g, cutoff)
            use = r > closest
            x = depth(v[use], 0 * v[use], delta[use], TIMES / 2)
            curves[c] *= np.prod(1 - x, axis=0)
    return curves


def crossing(mean):
    k = int(np.argmax(mean < np.exp(-1)))
    assert k > 0, "1/e point lies outside the time grid"
    f = (mean[k - 1] - np.exp(-1)) / (mean[k - 1] - mean[k])
    return TIMES[k - 1] + f * (TIMES[k] - TIMES[k - 1])


def echo_time(curves):
    """1/e time of the averaged echo and its bootstrap error."""
    rng = np.random.default_rng(99)
    boot = [crossing(curves[rng.integers(0, N_CONF, N_CONF)].mean(0))
            for _ in range(200)]
    return crossing(curves.mean(0)), np.std(boot)


def unlike_factors(fields):
    """Echo factors of 29Si-13C pairs in SiC, flip-flop and double flip, per field.
    Dipolar flips of a single nucleus are left out; they add loss near zero field."""
    out = np.ones((len(fields), N_CONF, len(TIMES)))
    for c in range(N_CONF):
        (g1, p1), (g2, p2) = sample(SIC, c)
        m = cKDTree(p1).sparse_distance_matrix(cKDTree(p2), CUTOFF,
                                               output_type='ndarray')
        i, j = m['i'], m['j']
        _, v_ff, v_df = couplings(p2[j] - p1[i], g1, g2)
        a1, a2 = hyperfine(p1, g1)[i], hyperfine(p2, g2)[j]
        for k, b in enumerate(fields):
            ff = np.full(len(i), -(g1 - g2) * b * 1e3)
            df = np.full(len(i), -(g1 + g2) * b * 1e3)
            x = depth(v_ff, ff, ff + a1 - a2, TIMES / 2)
            x += depth(v_df, df, df + a1 + a2, TIMES / 2)
            out[k, c] = np.prod(1 - x, axis=0)
    return out


def exact_echo(pos, g, shift, b, tau):
    """Echo by propagation with Zeeman terms and the full dipolar tensor."""
    n = len(g)
    half = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
            np.diag([0.5, -0.5])]
    ops = [[np.kron(np.kron(np.eye(2**k), s), np.eye(2**(n - k - 1)))
            for s in half] for k in range(n)]
    h0 = sum(-g[k] * b * 1e3 * ops[k][2] for k in range(n)).astype(complex)
    for i in range(n):
        for j in range(i):
            vec = pos[i] - pos[j]
            r = np.linalg.norm(vec)
            along_i = sum(vec[q] / r * ops[i][q] for q in range(3))
            along_j = sum(vec[q] / r * ops[j][q] for q in range(3))
            dot = sum(ops[i][q] @ ops[j][q] for q in range(3))
            h0 += UNIT * g[i] * g[j] / r**3 * (dot - 3 * along_i @ along_j)
    h1 = h0 + sum(shift[k] * ops[k][2] for k in range(n))
    u = []
    for h in (h0, h1):
        e, w = np.linalg.eigh(h)
        u.append((w * np.exp(-2j * np.pi * e * tau)) @ w.conj().T)
    return np.trace((u[0] @ u[1]).conj().T @ (u[1] @ u[0])).real / 2**n


def lattice_sum(host, tau, radius, cutoff):
    """Distances and occupation-weighted losses of all lattice pairs."""
    a, species = host
    pos, sub = LATTICE[a]
    inside = np.linalg.norm(pos, axis=1) <= radius
    pos, sub = pos[inside], sub[inside]
    rs, xs = [], []
    for g, p_a, p_b in species:
        p = np.where(sub == 0, p_a, p_b)
        site, prob = pos[p > 0], p[p > 0]
        i, j, r, v, delta = like_pairs(site, g, cutoff)
        rs.append(r)
        xs.append(prob[i] * prob[j] * depth(v, 0 * v, delta, tau)[:, 0])
    return np.concatenate(rs), np.concatenate(xs)


def pair_density(host, r_max):
    """Like pairs per nm^3 closer than r_max, from neighbour counts."""
    a, species = host
    pos, sub = build(a, 1.0, True)
    d = np.linalg.norm(pos, axis=1)
    same = np.sum((sub == 0) & (d > 1e-6) & (d < r_max))
    other = np.sum((sub == 1) & (d < r_max))
    return sum(2 / a**3 * ((pa**2 + pb**2) * same + 2 * pa * pb * other)
               for _, pa, pb in species)


def direction(theta_deg, r):
    t = np.radians(theta_deg)
    return np.array([[0, 0, 0], [r * np.sin(t), 0, r * np.cos(t)]])


# --- single pairs: formula against exact propagation
pair = direction(20, A_DIA * np.sqrt(3) / 4)
_, v_like, _ = couplings(pair[1:] - pair[:1], G_C, G_C)
err_like, deepest_like = 0.0, 0.0
for tau in np.linspace(0.05, 1.0, 12):
    ref = exact_echo(pair, [G_C, G_C], [3.0, 1.0], FIELD, tau)
    x = depth(v_like, np.zeros(1), np.array([2.0]), tau)[0, 0]
    err_like = max(err_like, abs(ref - 1 + x))
    deepest_like = max(deepest_like, 1 - ref)
assert err_like < 2e-3 and deepest_like > 0.2
short_ref = 1 - exact_echo(pair, [G_C, G_C], [3.0, 1.0], FIELD, 0.01)
short_law = (2 * np.pi)**4 * v_like[0]**2 * 1.0**2 * 0.01**4
assert abs(short_ref / short_law - 1) < 0.02

mixed = direction(70, A_SIC * np.sqrt(3) / 4)
_, v_ff, v_df = couplings(mixed[1:] - mixed[:1], G_C, G_SI)
b_low = 0.02
e_ff = np.array([-(G_C - G_SI) * b_low * 1e3])
e_df = np.array([-(G_C + G_SI) * b_low * 1e3])
a_c = 30.0
a_si = -e_df[0] - a_c          # double flip resonant when m = 1
err_mixed, deepest_mixed = 0.0, 0.0
for tau in np.linspace(0.05, 0.6, 23):
    ref = exact_echo(mixed, [G_C, G_SI], [a_c, a_si], b_low, tau)
    x = (depth(v_ff, e_ff, e_ff + a_c - a_si, tau)
         + depth(v_df, e_df, e_df + a_c + a_si, tau))[0, 0]
    err_mixed = max(err_mixed, abs(ref - 1 + x))
    deepest_mixed = max(deepest_mixed, 1 - ref)
assert err_mixed < 0.01 and deepest_mixed > 0.3

# --- echo times and substitutions
curves_sic = like_curves(SIC)
t_dia, s_dia = echo_time(like_curves(DIAMOND))
t_sic, s_sic = echo_time(curves_sic)
t_fused, s_fused = echo_time(like_curves(FUSED))
t_sep, s_sep = echo_time(like_curves(SEPARATE))
t_scr, s_scr = echo_time(like_curves(SCRAMBLED))
t_open, s_open = echo_time(like_curves(DIAMOND, closest=CLOSE))
assert t_sic - t_dia > 2 * np.hypot(s_sic, s_dia)
assert t_fused < t_sep < t_sic
assert t_scr < t_sic and t_open > t_dia

fields = [0.0, 1e-4, 1e-3, 1e-2, FIELD]
factors = unlike_factors(fields)
t_field = [crossing((curves_sic * f).mean(0)) for f in factors]
assert t_field[0] < 0.97 * t_sic
assert abs(t_field[-1] / t_sic - 1) < 0.02

# --- pair statistics: lattice sum against random placement
t_stat, r_stat, c_stat = 0.9, 3.5, 0.6
stats = {}
for name, host in (('diamond', DIAMOND), ('SiC', SIC), ('scrambled', SCRAMBLED)):
    r, x = lattice_sum(host, t_stat / 2, r_stat, c_stat)
    total, near = x.sum(), x[r < CLOSE].sum()
    sums, echoes = [], []
    for c in range(N_CONF):
        loss, echo = 0.0, 1.0
        for g, pos in sample(host, c, r_stat):
            _, _, _, v, delta = like_pairs(pos, g, c_stat)
            xs = depth(v, 0 * v, delta, t_stat / 2)
            loss += xs.sum()
            echo *= np.prod(1 - xs)
        sums.append(loss)
        echoes.append(echo)
    error = np.std(sums) / np.sqrt(N_CONF)
    assert abs(np.mean(sums) - total) < 4 * error
    assert abs(np.mean(echoes) - np.exp(-total)) < 0.08
    stats[name] = (total, near / total, np.mean(sums), error, np.mean(echoes))
assert stats['SiC'][0] < stats['diamond'][0]
assert stats['SiC'][0] < stats['scrambled'][0]

density_dia = 8 / A_DIA**3 * P_C
density_si, density_c = 4 / A_SIC**3 * P_SI, 4 / A_SIC**3 * P_C
assert density_si + density_c > density_dia
assert pair_density(SIC, 0.8) > pair_density(DIAMOND, 0.8)
assert pair_density(SIC, CLOSE) == 0 < pair_density(DIAMOND, CLOSE)

# --- product of pairs against exact six-spin clusters
deviation, cluster_loss = [], []
for c in range(20):
    g, pos = sample(SIC, c)[0]
    i, j, r, v, delta = like_pairs(pos, g, CUTOFF)
    best = np.argmax(depth(v, 0 * v, delta, t_sic / 2)[:, 0])
    middle = (pos[i[best]] + pos[j[best]]) / 2
    order = np.argsort(np.linalg.norm(pos - middle, axis=1))
    rest = [k for k in order if k not in (i[best], j[best])][:4]
    six = pos[[i[best], j[best]] + rest]
    _, _, _, v, delta = like_pairs(six, g, 100.0)
    product = np.prod(1 - depth(v, 0 * v, delta, t_sic / 2))
    ref = exact_echo(six, [g] * 6, hyperfine(six, g), FIELD, t_sic / 2)
    deviation.append(abs(ref - product))
    cluster_loss.append(1 - ref)
assert np.mean(deviation) < 0.05

# --- sizes of neglected effects
t_small = crossing(like_curves(SIC, radius=4.0).mean(0))
t_short = crossing(like_curves(SIC, cutoff=0.6).mean(0))
t_core = crossing(like_curves(SIC, core=0.5).mean(0))
t_core_dia = crossing(like_curves(DIAMOND, core=0.5).mean(0))


def axis_tilt(b):
    """Mean summed echo modulation by single nuclei beyond 0.5 nm in SiC."""
    pos, sub = LATTICE[A_SIC]
    r = np.linalg.norm(pos, axis=1)
    pos, sub, r = pos[r > 0.5], sub[r > 0.5], r[r > 0.5]
    g = np.where(sub == 0, G_SI, G_C)
    p = np.where(sub == 0, P_SI, P_C)
    cosine = pos[:, 2] / r
    side = 3 * UNIT * G_E * g * cosine * np.sqrt(1 - cosine**2) / r**3
    along = -g * b * 1e3 + hyperfine(pos, g)
    return np.sum(p * 0.5 * side**2 / (along**2 + side**2))


k_si = abs(UNIT * G_E * G_SI)
gap = abs(1.3e6 - abs(G_E) * FIELD * 1e3)
mediated = k_si**2 / gap * 1e3
polar = const.h * G_C * 1e6 * FIELD / (const.k * 5.0)
stray = 1e21 / (2 * np.pi * t_sic * UNIT * G_E**2)

print(f"lattice constants diamond, SiC: {A_DIA}, {A_SIC} nm")
print(f"abundance 13C, 29Si: {100*P_C:.1f}, {100*P_SI:.1f} %")
print(f"g of 13C, 29Si: {G_C}, {G_SI} MHz/T")
print(f"field: {FIELD*1e3:.0f} mT; placements: {N_CONF}")
print(f"bath radius, pair cutoff: {RADIUS}, {CUTOFF} nm")
print(f"spin density diamond 13C: {density_dia:.2f} nm^-3")
print(f"spin density SiC 29Si, 13C: {density_si:.2f}, {density_c:.2f} nm^-3")
print(f"closest like pair diamond: {A_DIA*np.sqrt(3)/4:.3f} nm")
print(f"closest like pair SiC: {A_SIC/np.sqrt(2):.3f} nm")
for limit in (CLOSE, 0.5, 0.8):
    print(f"like pairs under {limit} nm, diamond, SiC: "
          f"{pair_density(DIAMOND, limit):.3f}, {pair_density(SIC, limit):.3f} nm^-3")
print(f"dipolar d, closest 13C pair, diamond: "
      f"{UNIT*G_C**2/(A_DIA*np.sqrt(3)/4)**3:.3f} kHz")
print(f"dipolar d, closest 29Si pair, SiC: "
      f"{UNIT*G_SI**2/(A_SIC/np.sqrt(2))**3:.3f} kHz")
print(f"sixth power of moment ratio 29Si/13C: {abs(G_SI/G_C)**6:.3f}")
print(f"pair formula error, like: {err_like:.1e} (loss up to {deepest_like:.2f})")
print(f"pair formula error, unlike: {err_mixed:.1e} (loss up to {deepest_mixed:.2f})")
print(f"short-time loss exact/law: {short_ref/short_law:.4f}")
print(f"pair sums S at t = {t_stat} ms, radius {r_stat} nm, cutoff {c_stat} nm:")
for name, (total, share, mc, error, echo) in stats.items():
    print(f"  {name}: S {total:.3f}, sampled {mc:.3f} +- {error:.3f}")
    print(f"    share under {CLOSE} nm {100*share:.0f} %, "
          f"exp(-S) {np.exp(-total):.3f}, mean echo {echo:.3f}")
print(f"T2 diamond: {t_dia:.3f} +- {s_dia:.3f} ms")
print(f"T2 SiC: {t_sic:.3f} +- {s_sic:.3f} ms; ratio {t_sic/t_dia:.2f}")
print(f"T2 SiC sites, one common species: {t_fused:.3f} +- {s_fused:.3f} ms")
print(f"T2 sublattices decoupled, 13C moment: {t_sep:.3f} +- {s_sep:.3f} ms")
print(f"chain of ratios: {t_fused/t_dia:.2f} (sites and density), "
      f"{t_sep/t_fused:.2f} (decoupling), {t_sic/t_sep:.2f} (moment)")
print(f"T2 SiC spins on both sublattices: {t_scr:.3f} +- {s_scr:.3f} ms")
print(f"ratio due to spacing alone: {t_sic/t_scr:.2f}")
print(f"T2 diamond, pairs under {CLOSE} nm off: {t_open:.3f} +- {s_open:.3f} ms")
print(f"unlike detuning at {FIELD*1e3:.0f} mT: double flip "
      f"{abs(G_C+G_SI)*FIELD*1e3:.0f}, flip-flop {abs(G_C-G_SI)*FIELD*1e3:.0f} kHz")
for b, t in zip(fields, t_field):
    print(f"T2 SiC with unlike pairs at {b*1e3:.1f} mT: {t:.3f} ms")
for b in (0.01, 0.03, FIELD):
    print(f"summed axis-tilt modulation by outer nuclei at {b*1e3:.0f} mT: {axis_tilt(b):.4f}")
print(f"six-spin clusters: mean loss {np.mean(cluster_loss):.3f}, "
      f"mean pair-product error {np.mean(deviation):.4f}")
print(f"T2 SiC with bath radius 4 nm: {t_small:.3f} ms")
print(f"T2 SiC with pair cutoff 0.6 nm: {t_short:.3f} ms")
print(f"T2 without nuclei inside 0.5 nm, SiC, diamond: "
      f"{t_core:.3f}, {t_core_dia:.3f} ms")
print(f"scale of electron-mediated coupling at 1 nm from the electron (rough 1.3 GHz splitting): {mediated:.3f} Hz")
print(f"13C Zeeman energy/kT at 5 K: {polar:.1e}")
print(f"stray electron density with bare coupling of one radian per echo time (a scale, not a safe limit): {stray:.1e} cm^-3")
print("verified")
```

Output:

```
lattice constants diamond, SiC: 0.3567, 0.436 nm
abundance 13C, 29Si: 1.1, 4.7 %
g of 13C, 29Si: 10.708, -8.465 MHz/T
field: 200 mT; placements: 160
bath radius, pair cutoff: 5.0, 0.8 nm
spin density diamond 13C: 1.94 nm^-3
spin density SiC 29Si, 13C: 2.27, 0.53 nm^-3
closest like pair diamond: 0.154 nm
closest like pair SiC: 0.308 nm
like pairs under 0.305 nm, diamond, SiC: 0.299, 0.000 nm^-3
like pairs under 0.5 nm, diamond, SiC: 0.917, 1.012 nm^-3
like pairs under 0.8 nm, diamond, SiC: 4.052, 4.835 nm^-3
dipolar d, closest 13C pair, diamond: 2.062 kHz
dipolar d, closest 29Si pair, SiC: 0.162 kHz
sixth power of moment ratio 29Si/13C: 0.244
pair formula error, like: 1.4e-06 (loss up to 0.51)
pair formula error, unlike: 1.5e-04 (loss up to 0.88)
short-time loss exact/law: 0.9968
pair sums S at t = 0.9 ms, radius 3.5 nm, cutoff 0.6 nm:
  diamond: S 0.943, sampled 0.933 +- 0.030
    share under 0.305 nm 85 %, exp(-S) 0.389, mean echo 0.397
  SiC: S 0.292, sampled 0.298 +- 0.005
    share under 0.305 nm 0 %, exp(-S) 0.747, mean echo 0.743
  scrambled: S 0.698, sampled 0.717 +- 0.025
    share under 0.305 nm 71 %, exp(-S) 0.498, mean echo 0.483
T2 diamond: 0.906 +- 0.014 ms
T2 SiC: 1.362 +- 0.006 ms; ratio 1.50
T2 SiC sites, one common species: 0.679 +- 0.012 ms
T2 sublattices decoupled, 13C moment: 0.940 +- 0.005 ms
chain of ratios: 0.75 (sites and density), 1.39 (decoupling), 1.45 (moment)
T2 SiC spins on both sublattices: 1.034 +- 0.014 ms
ratio due to spacing alone: 1.32
T2 diamond, pairs under 0.305 nm off: 1.713 +- 0.008 ms
unlike detuning at 200 mT: double flip 449, flip-flop 3835 kHz
T2 SiC with unlike pairs at 0.0 mT: 0.350 ms
T2 SiC with unlike pairs at 0.1 mT: 0.383 ms
T2 SiC with unlike pairs at 1.0 mT: 1.214 ms
T2 SiC with unlike pairs at 10.0 mT: 1.360 ms
T2 SiC with unlike pairs at 200.0 mT: 1.362 ms
summed axis-tilt modulation by outer nuclei at 10 mT: 1.3603
summed axis-tilt modulation by outer nuclei at 30 mT: 0.2841
summed axis-tilt modulation by outer nuclei at 200 mT: 0.0054
six-spin clusters: mean loss 0.048, mean pair-product error 0.0007
T2 SiC with bath radius 4 nm: 1.374 ms
T2 SiC with pair cutoff 0.6 nm: 1.380 ms
T2 without nuclei inside 0.5 nm, SiC, diamond: 1.365, 0.909 ms
scale of electron-mediated coupling at 1 nm from the electron (rough 1.3 GHz splitting): 0.057 Hz
13C Zeeman energy/kT at 5 K: 2.1e-05
stray electron density with bare coupling of one radian per echo time (a scale, not a safe limit): 2.2e+15 cm^-3
verified
```
